# Mean wait for one nucleation event in a 5-nanometre cell: test program

```python
"""
Result under test: the mean wait for the first nucleation event in a cell of
volume V at a steady rate J (events per volume and time) is 1/(J V);
for J = 1e30 per m^3 per s and a 5 nm cube this is about 8 microseconds.

Also sized, with rough values for amorphous Ge2Sb2Te5 near 700 K:
the start-up lag of the rate, the size of the critical nucleus, the growth
time, the strain of a fixed-volume cell, and the sensitivity to the
interface energy.
Internal units: nm, ns, eV, K.
  sigma   interface energy per area        drive   free energy gain per volume
  density atoms per volume                 jump    attachments per site and time
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# Inputs
rate_si = 1e30                       # per m^3 per s
rate = rate_si * 1e-27 * 1e-9        # per nm^3 per ns
edge = 5.0
temperature = 700.0
density = 31.0
sigma = 0.34
drive = 0.75
densification = 0.06
bulk_modulus_gpa = 15.0
run_time = 100.0                     # ns
kT = const.k * temperature / const.e
bulk_modulus = bulk_modulus_gpa * 1e9 * 1e-27 / const.e   # eV per nm^3

# Estimate
volume = edge**3
wait = 1 / (rate * volume)
median = np.log(2) * wait

# Random events in space and time: first event in each of 20^3 cells
rng = np.random.default_rng(12)
side = 20
duration = 15 * 8000.0               # ns, long enough to hit every cell
block_edge = side * edge
n_events = int(round(rate * block_edge**3 * duration))
positions = rng.random((n_events, 3)) * block_edge
times = rng.random(n_events) * duration


def first_times(cell_edge):
    per_side = int(round(block_edge / cell_edge))
    idx = np.floor(positions / cell_edge).astype(int)
    label = (idx[:, 0] * per_side + idx[:, 1]) * per_side + idx[:, 2]
    first = np.full(per_side**3, np.inf)
    np.minimum.at(first, label, times)
    assert np.all(np.isfinite(first))
    return first


first = first_times(edge)
first_double = first_times(2 * edge)
sampled_mean = first.mean()
sampled_error = first.std() / np.sqrt(first.size)
sampled_fraction = np.mean(first < wait)
residual = np.mean(first[first > wait] - wait)
# Tolerances are about four standard errors of the samples
assert abs(sampled_mean / wait - 1) < 0.045
assert abs(np.median(first) / median - 1) < 0.065
assert abs(sampled_fraction - (1 - np.exp(-1))) < 0.022
assert abs(residual / wait - 1) < 0.08
assert abs(first_double.mean() / (wait / 8) - 1) < 0.13

# Critical nucleus
r_crit = 2 * sigma / drive
barrier = 16 * np.pi * sigma**3 / (3 * drive**2)
v_crit = 4 * np.pi * r_crit**3 / 3
n_crit = density * v_crit


def sphere_work(r):
    return 4 * np.pi * r**2 * sigma - 4 * np.pi * r**3 * drive / 3


top = minimize_scalar(lambda r: -sphere_work(r), bounds=(0.1, 2.0),
                      method="bounded", options={"xatol": 1e-9})
assert abs(top.x / r_crit - 1) < 1e-5
assert abs(-top.fun / barrier - 1) < 1e-8

# Clusters that gain and lose single atoms, removed beyond size n_end
shape = (36 * np.pi)**(1 / 3)


def cluster_work(n, tension):
    return tension * shape * (n / density)**(2 / 3) - drive * n / density


def chain(n_end, tension, jump):
    n = np.arange(1, n_end + 1, dtype=float)
    equilibrium = density * np.exp(-cluster_work(n, tension) / kT)
    attach = jump * shape * n**(2 / 3)
    detach = np.zeros(n_end)
    detach[1:] = attach[:-1] * equilibrium[:-1] / equilibrium[1:]
    band = np.zeros((3, n_end - 1))
    band[0, 1:] = detach[2:]
    band[1] = -(attach[1:] + detach[1:])
    band[2, :-1] = attach[1:-1]
    source = np.zeros(n_end - 1)
    source[0] = attach[0] * equilibrium[0]
    steady = solve_banded((1, 1), band, -source)
    flux = attach[-1] * steady[-1]
    lag = attach[-1] * solve_banded((1, 1), -band, steady)[-1] / flux
    flux_sum = 1 / np.sum(1 / (attach * equilibrium))
    return band, source, attach[-1], flux, lag, flux_sum


n_count = 400
unit_flux = chain(n_count, sigma, 1.0)[3]
jump = rate / unit_flux              # makes the steady rate equal the given one
band, source, exit_rate, flux, lag, flux_sum = chain(n_count, sigma, jump)
assert abs(flux / flux_sum - 1) < 1e-6
small_chain = chain(300, sigma, jump)
lag_small = small_chain[4]
rate_shift = abs(small_chain[3] / flux - 1)
assert rate_shift < 1e-4


def march(step, t_end):
    """Implicit time steps from no clusters; returns times and events/volume."""
    matrix = -step * band
    matrix[1] += 1
    count = np.zeros(band.shape[1])
    total = [0.0]
    for _ in range(int(round(t_end / step))):
        count = solve_banded((1, 1), matrix, count + step * source)
        total.append(total[-1] + step * exit_rate * count[-1])
    assert abs(exit_rate * count[-1] / flux - 1) < 1e-4
    return step * np.arange(len(total)), np.array(total)


grid, events = march(1.0, 1500.0)
fine_grid, fine_events = march(0.5, 1500.0)


def mean_wait_with_lag(cell_volume):
    survival = np.exp(-cell_volume * fine_events)
    area = np.sum((survival[1:] + survival[:-1]) / 2 * np.diff(fine_grid))
    return area + survival[-1] / (flux * cell_volume)


wait_lagged = mean_wait_with_lag(volume)
# The additive lag is first order in lag/wait
assert abs((wait_lagged - wait) / lag - 1) < 0.03
assert lag < 0.05 * wait

# Chance of an event in a short run, with and without the lag
chance_steady = 1 - np.exp(-run_time / wait)
chance_lagged = 1 - np.exp(-volume * np.interp(run_time, fine_grid, fine_events))
chance_coarse = 1 - np.exp(-volume * np.interp(run_time, grid, events))
assert abs(chance_coarse / chance_lagged - 1) < 0.02
assert chance_lagged < chance_steady
edge_run = (1 / (rate * run_time))**(1 / 3)
wait_edge_run = mean_wait_with_lag(edge_run**3)

# Growth speed of a flat front, tested on a very large cluster
speed = jump * density**(-1 / 3) * (1 - np.exp(-drive / (density * kT)))
big = 1e9
gain = jump * shape * big**(2 / 3)
loss = (jump * shape * (big - 1)**(2 / 3)
        * np.exp((cluster_work(big, sigma) - cluster_work(big - 1, sigma)) / kT))
big_area = shape * (big / density)**(2 / 3)
assert abs((gain - loss) / (density * big_area) / speed - 1) < 0.01
fill_radius = edge * (3 / (4 * np.pi))**(1 / 3)
fill_time = fill_radius / speed
assert fill_time < 0.05 * wait

# Strain energy when the cell volume is held fixed
strain_rise = bulk_modulus * (densification * v_crit)**2 / (2 * volume)


def strained_work(r):
    shrink = densification * 4 * np.pi * r**3 / 3
    return sphere_work(r) + bulk_modulus * shrink**2 / (2 * volume)


strained_top = minimize_scalar(lambda r: -strained_work(r), bounds=(0.5, 1.3),
                               method="bounded", options={"xatol": 1e-9})
full_rise = -strained_top.fun - barrier
assert abs(full_rise / strain_rise - 1) < 0.10   # first-order formula
strain_factor = np.exp(full_rise / kT)

# One per cent more interface energy, attachment frequency unchanged
sigma_factor = flux / chain(n_count, 1.01 * sigma, jump)[3]
sigma_estimate = np.exp(0.03 * barrier / kT)
assert abs(sigma_factor / sigma_estimate - 1) < 0.05

print(f"nucleation rate: {rate_si:.1e} per m^3 per s")
print(f"cell edge: {edge:.1f} nm")
print(f"cell volume: {volume:.1f} nm^3 = {volume * 1e-27:.3e} m^3")
print(f"event rate of the cell: {1e9 / wait:.4e} per s")
print(f"mean wait: {wait / 1000:.3f} us")
print(f"median wait: {median / 1000:.3f} us")
print(f"fraction nucleated by the mean wait: {1 - np.exp(-1):.4f}")
print(f"sampled cells: {first.size}, random events: {n_events}")
print(f"sampled mean wait: {sampled_mean/1000:.3f} +/- {sampled_error/1000:.3f} us")
print(f"sampled median wait: {np.median(first) / 1000:.3f} us")
print(f"sampled fraction nucleated by the mean wait: {sampled_fraction:.4f}")
print(f"sampled further wait after one mean wait: {residual / 1000:.3f} us")
print(f"mean wait, doubled edge: {wait / 8000:.3f} us")
print(f"sampled mean wait, doubled edge: {first_double.mean() / 1000:.3f} us")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
print(f"atom density: {density:.1f} per nm^3")
print(f"atoms in the cell: {density * volume:.0f}")
print(f"interface energy: {sigma:.2f} eV/nm^2")
print(f"driving free energy: {drive:.2f} eV/nm^3")
print(f"critical radius: {r_crit:.3f} nm, diameter: {2 * r_crit:.3f} nm")
print(f"gap between periodic critical nuclei: {edge - 2 * r_crit:.3f} nm")
print(f"critical volume: {v_crit:.3f} nm^3, atoms: {n_crit:.1f}")
print(f"critical volume / cell volume: {100 * v_crit / volume:.2f} %")
print(f"barrier: {barrier:.3f} eV = {barrier / kT:.2f} kT")
print(f"attachment frequency per site: {jump * 1e9:.3e} per s")
print(f"lag, event counted beyond {n_count} atoms: {lag:.2f} ns")
print(f"lag, event counted beyond 300 atoms: {lag_small:.2f} ns")
print(f"relative rate shift between these sizes: {rate_shift:.1e}")
print(f"lag / mean wait: {100 * lag / wait:.3f} %")
print(f"mean wait with lag: {wait_lagged / 1000:.4f} us")
print(f"flat-front growth speed: {speed:.3f} m/s")
print(f"radius of sphere with the cell volume: {fill_radius:.3f} nm")
print(f"rough time to fill the cell: {fill_time:.2f} ns")
print(f"densification: {100 * densification:.1f} %")
print(f"bulk modulus: {bulk_modulus_gpa:.1f} GPa = {bulk_modulus:.2f} eV/nm^3")
print(f"fixed-volume barrier rise, first order: {strain_rise:.5f} eV")
print(f"fixed-volume barrier rise, full maximum: {full_rise:.5f} eV")
print(f"fixed-volume factor on the wait: {strain_factor:.3f}")
print(f"factor on the wait for +1 % interface energy: {sigma_factor:.3f}")
print(f"same factor from the barrier estimate: {sigma_estimate:.3f}")
print(f"short run: {run_time:.0f} ns")
print(f"chance of an event in the short run, steady: {100*chance_steady:.3f} %")
print(f"chance of an event in the short run, lag: {100*chance_lagged:.3f} %")
print(f"edge for a steady mean wait of one short run: {edge_run:.2f} nm")
print(f"atoms in that larger cell: {density * edge_run**3:.3e}")
print(f"mean wait in that larger cell with lag: {wait_edge_run:.1f} ns")
print("done: every assertion held")
```

Running it gives:

```
nucleation rate: 1.0e+30 per m^3 per s
cell edge: 5.0 nm
cell volume: 125.0 nm^3 = 1.250e-25 m^3
event rate of the cell: 1.2500e+05 per s
mean wait: 8.000 us
median wait: 5.545 us
fraction nucleated by the mean wait: 0.6321
sampled cells: 8000, random events: 120000
sampled mean wait: 7.910 +/- 0.086 us
sampled median wait: 5.535 us
sampled fraction nucleated by the mean wait: 0.6345
sampled further wait after one mean wait: 7.771 us
mean wait, doubled edge: 1.000 us
sampled mean wait, doubled edge: 0.981 us
temperature: 700 K, kT: 0.06032 eV
atom density: 31.0 per nm^3
atoms in the cell: 3875
interface energy: 0.34 eV/nm^2
driving free energy: 0.75 eV/nm^3
critical radius: 0.907 nm, diameter: 1.813 nm
gap between periodic critical nuclei: 3.187 nm
critical volume: 3.122 nm^3, atoms: 96.8
critical volume / cell volume: 2.50 %
barrier: 1.171 eV = 19.41 kT
attachment frequency per site: 5.775e+09 per s
lag, event counted beyond 400 atoms: 5.44 ns
lag, event counted beyond 300 atoms: 4.87 ns
relative rate shift between these sizes: 5.9e-09
lag / mean wait: 0.068 %
mean wait with lag: 8.0054 us
flat-front growth speed: 0.607 m/s
radius of sphere with the cell volume: 3.102 nm
rough time to fill the cell: 5.11 ns
densification: 6.0 %
bulk modulus: 15.0 GPa = 93.62 eV/nm^3
fixed-volume barrier rise, first order: 0.01314 eV
fixed-volume barrier rise, full maximum: 0.01361 eV
fixed-volume factor on the wait: 1.253
factor on the wait for +1 % interface energy: 1.791
same factor from the barrier estimate: 1.790
short run: 100 ns
chance of an event in the short run, steady: 1.242 %
chance of an event in the short run, lag: 1.175 %
edge for a steady mean wait of one short run: 21.54 nm
atoms in that larger cell: 3.100e+05
mean wait in that larger cell with lag: 105.4 ns
done: every assertion held
```
